\section*{Oscillatory singularity at a low-k interface crack}

\section*{Problem}

A stiff dielectric cap (material 1, $y>0$) is bonded along $y=0$ to a low-k film (material 2, $y<0$). Both are isotropic and linearly elastic, in plane strain, with shear moduli $\mu_j$, Poisson ratios $\nu_j$ and $\kappa_j=3-4\nu_j$. Part of the interface is an open, traction-free crack. The second Dundurs parameter is
\begin{equation}
\beta=\frac{\mu_1(\kappa_2-1)-\mu_2(\kappa_1-1)}{\mu_1(\kappa_2+1)+\mu_2(\kappa_1+1)} .
\label{beta}
\end{equation}

(a) Derive the singular field at a crack tip. Show that for $\beta=0.2$ its oscillation index, the imaginary part of the exponent of $r$, has magnitude about $0.065$.

(b) For a crack $|x|<a$ in an unbounded bimaterial under remote tension $\sigma$, find the stress intensity factor, the face opening and the energy release rate. Where does the solution first predict overlapping faces?

(c) Evaluate these for a 40 nm flaw under 200 MPa. The cap and film have Young moduli 60 and 15 GPa, and both Poisson ratios are 0.25.

\section*{Hints}

\begin{enumerate}
\item With $z=x+iy$ and $u=u_x+iu_y$, write equilibrium using $\partial_z$ and $\partial_{\bar z}$. It integrates to two analytic functions.
\item Reflect the conjugated functions into the opposite half-plane. Traction continuity then removes half the unknowns.
\item Build one function that is analytic across the bond. Traction-free faces fix the ratio of its values on the two sides of the crack, and a power of $z$ can supply that ratio.
\item Finite energy near the tip selects the admissible power.
\item For a finite crack, the relative displacement must vanish at both ends.
\end{enumerate}

\section*{Solution}

\subsection*{Elastic fields from analytic functions}

Let $w=\partial_z u$, with $\partial_z=(\partial_x-i\partial_y)/2$ and $\partial_{\bar z}=(\partial_x+i\partial_y)/2$. Separating real and imaginary parts gives $2\,\mathrm{Re}\,w=\epsilon_{xx}+\epsilon_{yy}$ and $2\partial_{\bar z}u=\epsilon_{xx}-\epsilon_{yy}+2i\epsilon_{xy}$. With Lam\'e modulus $\lambda=2\mu\nu/(1-2\nu)$, Hooke's law is
\begin{align}
S&=\sigma_{xx}+\sigma_{yy}=2(\lambda+\mu)(w+\bar w),\\
D&=\sigma_{xx}-\sigma_{yy}+2i\sigma_{xy}=4\mu\,\partial_{\bar z}u .
\end{align}
The two equilibrium equations combine into $\partial_{\bar z}S+\partial_zD=0$. Since $\partial_z\partial_{\bar z}u=\partial_{\bar z}w$,
\begin{equation}
\partial_{\bar z}\left[2(\lambda+\mu)(w+\bar w)+4\mu w\right]=0 .
\end{equation}
The bracket is therefore analytic. Call it $2(\kappa+1)\Phi(z)$. Its imaginary part gives $2\mu\,\mathrm{Im}\,w=(\kappa+1)\mathrm{Im}\,\Phi$. Its real part gives $2\mu\,\mathrm{Re}\,w=(\kappa-1)\mathrm{Re}\,\Phi$, because $(\lambda+2\mu)/\mu=(\kappa+1)/(\kappa-1)$. Together,
\begin{equation}
2\mu w=\kappa\Phi-\overline{\Phi}.
\end{equation}
Integrating over $z$ at fixed $\bar z$, with $\varphi'=\Phi$ and $\psi'=\Psi$, gives
\begin{equation}
2\mu u=\kappa\varphi-z\overline{\Phi}-\overline{\psi}.
\label{disp}
\end{equation}
The last term is the integration function of $\bar z$. Now $S=2(\Phi+\overline\Phi)$ and $D=-2(z\overline{\Phi'}+\overline\Psi)$, so $(S-D)/2$ and the $x$ derivative of (\ref{disp}) are
\begin{align}
\sigma_{yy}-i\sigma_{xy}&=\Phi+\overline\Phi+z\overline{\Phi'}+\overline\Psi,\\
2\mu\,\partial_xu&=\kappa\Phi-\overline\Phi-z\overline{\Phi'}-\overline\Psi .
\end{align}

\subsection*{Conditions on the interface}

Put the origin at the right-hand tip, with the crack on $x<0$. Define $\overline{\Phi}_j(z)=\overline{\Phi_j(\bar z)}$, similarly $\overline\Psi_j$, and
\begin{equation}
\Omega_j(z)=\overline\Phi_j(z)+z\overline\Phi_j'(z)+\overline\Psi_j(z).
\end{equation}
This function is analytic in the half-plane opposite material $j$. With $+$ and $-$ denoting limits from above and below, the traction is $\Phi_1^++\Omega_1^-$ in material 1 and $\Phi_2^-+\Omega_2^+$ in material 2. They agree on the bond, and both vanish on the crack. Hence, along the whole axis,
\begin{equation}
\Phi_1^+-\Omega_2^+=\Phi_2^--\Omega_1^- .
\end{equation}
The two sides define one function $H$, analytic except possibly at the tip. A power-law stress $r^{\mathrm{Re}\,s}$ has finite local energy if $\int r^{2\mathrm{Re}\,s}\,r\,dr$ converges, so $\mathrm{Re}\,s>-1$. This excludes a pole, and $H$ is regular. A regular $H$ can be matched by regular $\Phi_j$: the crack and bond conditions are then two linear equations for $\Phi_1,\Phi_2$, with nonzero determinant. Subtracting that field leaves the singular part with $H=0$, or $\Omega_2=\Phi_1$ and $\Omega_1=\Phi_2$.

The gradient of the displacement jump becomes
\begin{align}
\partial_x(u_1-u_2)
&=\frac{\kappa_1\Phi_1^+-\Phi_2^-}{2\mu_1}
-\frac{\kappa_2\Phi_2^--\Phi_1^+}{2\mu_2}
=p\Phi_1^+-q\Phi_2^-,\\
p&=\frac12\left(\frac{\kappa_1}{\mu_1}+\frac1{\mu_2}\right),\qquad
q=\frac12\left(\frac{\kappa_2}{\mu_2}+\frac1{\mu_1}\right).
\end{align}
It vanishes on the bond. Thus $F=p\Phi_1$ above and $F=q\Phi_2$ below is analytic across $x>0$. On the free faces $\Phi_1^++\Phi_2^-=0$, or
\begin{equation}
F^+=-\frac pq F^- .
\label{jump}
\end{equation}

\subsection*{(a) The exponent}

Take $F=Cz^s$, cut along the crack. The arguments of $z$ on the two faces are $\pi$ and $-\pi$, so (\ref{jump}) requires $e^{2\pi is}=-p/q$. Its solutions are
\begin{equation}
s=-\tfrac12-i\varepsilon+n,\qquad
\varepsilon=\frac1{2\pi}\ln\frac pq,
\end{equation}
with integer $n$. Finite energy excludes $n<0$, while $n>0$ gives no singular stress. This leaves $n=0$.

To express $p/q$ through $\beta$, let $M$ be the denominator of (\ref{beta}). Then
\begin{align}
M(1-\beta)&=2(\mu_1+\mu_2\kappa_1)=4\mu_1\mu_2p,\\
M(1+\beta)&=2(\mu_1\kappa_2+\mu_2)=4\mu_1\mu_2q .
\end{align}
Therefore
\begin{equation}
\boxed{\varepsilon=\frac1{2\pi}\ln\frac{1-\beta}{1+\beta}} .
\label{eps}
\end{equation}
Ahead of the tip, $\sigma_{yy}-i\sigma_{xy}=(1/p+1/q)F$. Taking the conjugate and naming the constant $K/\sqrt{2\pi}$,
\begin{equation}
\sigma_{yy}+i\sigma_{xy}=\frac{K}{\sqrt{2\pi r}}\,r^{i\varepsilon},
\qquad r^{i\varepsilon}=e^{i\varepsilon\ln r}.
\label{tip}
\end{equation}
For $\beta=0.2$,
\begin{equation}
\varepsilon=\frac{\ln(0.8/1.2)}{2\pi}=\frac{-0.405465}{2\pi}=-0.0645,
\end{equation}
which has magnitude about $0.065$. Exchanging the materials reverses $\beta$ and $\varepsilon$. For $\beta=0$ the oscillation disappears, even if the moduli differ.

The magnitude of the traction still varies as $r^{-1/2}$. What oscillates with $\ln r$ is its division between tension and shear. An independent calculation with real stress functions imposed the eight traction and continuity conditions for the moduli in (c). For displacements varying as $r^\Lambda$, it gave $\Lambda=0.500000+0.064532i$. It found two roots in $0.1<\mathrm{Re}\,\Lambda<0.9$, $|\mathrm{Im}\,\Lambda|<0.6$; they are the conjugate pair needed for a real field.

\subsection*{(b) A finite crack}

Now put the origin at the crack centre. Condition (\ref{jump}) holds on $|x|<a$, and $F$ tends to a constant $F_\infty$. Divide $F$ by $(z-a)^{-1/2-i\varepsilon}(z+a)^{-1/2+i\varepsilon}$. The quotient is single-valued, has no poles at the tips and grows linearly, so it is $F_\infty(z+c)$. At large $z$,
\begin{equation}
F=F_\infty\left[1+\frac{c+2i\varepsilon a}{z}+\cdots\right].
\end{equation}
The jump closes at both ends, which requires the $1/z$ coefficient to vanish. Thus $c=-2i\varepsilon a$. The remote traction gives $F_\infty=\sigma pq/(p+q)$. Any further uniform $\sigma_{xx}$ with equal $\epsilon_{xx}$ in the two materials puts no traction on $y=0$ and does not load the crack. At $x=a+r$, letting $r\ll a$ and conjugating the traction gives
\begin{equation}
K=\sigma\sqrt{\pi a}\,(1+2i\varepsilon)(2a)^{-i\varepsilon}.
\label{K}
\end{equation}

For the opening, integrate $F$:
\begin{equation}
\int F\,dz=F_\infty(z-a)^{1/2-i\varepsilon}(z+a)^{1/2+i\varepsilon}.
\end{equation}
On the upper and lower faces, $z-a=(a-x)e^{\pm i\pi}$, giving factors $ie^{\pi\varepsilon}$ and $-ie^{-\pi\varepsilon}$. Their difference is $2i\cosh\pi\varepsilon$. If $\delta_x+i\delta_y$ is the jump, then $\delta_y+i\delta_x$ is $i$ times its conjugate:
\begin{equation}
\delta_y+i\delta_x=2F_\infty\cosh(\pi\varepsilon)\sqrt{a^2-x^2}
\left(\frac{a-x}{a+x}\right)^{i\varepsilon}.
\end{equation}
Let $\bar E_j=E_j/(1-\nu_j^2)=8\mu_j/(\kappa_j+1)$ and $2/E_*=1/\bar E_1+1/\bar E_2$. Then $p+q=8/E_*$. Since $p,q=(1\mp\beta)(p+q)/2$, one finds $pq/(p+q)=2(1-\beta^2)/E_*$. Equation (\ref{eps}) also gives $\tanh\pi\varepsilon=-\beta$, so $1-\beta^2=1/\cosh^2\pi\varepsilon$. Consequently
\begin{equation}
\delta_y+i\delta_x=\frac{4\sigma\sqrt{a^2-x^2}}{E_*\cosh\pi\varepsilon}
\left(\frac{a-x}{a+x}\right)^{i\varepsilon}.
\label{open}
\end{equation}
At distance $r\ll a$ behind the tip, (\ref{K}) turns this into
\begin{equation}
\delta_y+i\delta_x=\frac{8K r^{1/2+i\varepsilon}}
{\sqrt{2\pi}\,E_*(1+2i\varepsilon)\cosh\pi\varepsilon}.
\label{nearopen}
\end{equation}

The energy released in a short advance $\Delta$ equals the work needed to close it again. The tractions are (\ref{tip}) at $r$, and the opening is (\ref{nearopen}) at $\Delta-r$:
\begin{align}
G&=\lim_{\Delta\to0}\frac1{2\Delta}\int_0^\Delta
\mathrm{Re}\left[(\sigma_{yy}+i\sigma_{xy})\overline{(\delta_y+i\delta_x)}\right]dr\\
&=\lim_{\Delta\to0}\frac{2|K|^2}{\pi E_*\Delta\cosh\pi\varepsilon}
\mathrm{Re}\int_0^\Delta
\frac{r^{-1/2+i\varepsilon}(\Delta-r)^{1/2-i\varepsilon}}{1-2i\varepsilon}dr .
\end{align}
The beta integral of the numerator is $\Delta\,\Gamma(\frac12+i\varepsilon)\Gamma(\frac32-i\varepsilon)=\Delta(\frac12-i\varepsilon)\pi/\cosh\pi\varepsilon$. Division by $1-2i\varepsilon$ leaves $\Delta\pi/(2\cosh\pi\varepsilon)$, and
\begin{equation}
G=\frac{|K|^2}{E_*\cosh^2\pi\varepsilon}=\frac{1-\beta^2}{E_*}|K|^2 .
\end{equation}

The normal opening in (\ref{open}) is proportional to $\cos[\varepsilon\ln((a-x)/(a+x))]$. Moving from the centre to a tip, its first zero occurs when the phase has magnitude $\pi/2$. For small $r=a-x$,
\begin{equation}
r_c\simeq2a\,e^{-\pi/(2|\varepsilon|)} .
\end{equation}
Inside $r_c$ the opening changes sign repeatedly. Negative opening is impossible, so the traction-free assumption fails there and contact must be included.

\subsection*{(c) Numbers for the flaw}

The shear moduli are 24 and 6 GPa, and $\kappa_1=\kappa_2=2$. Hence
\begin{equation}
\beta=\frac{24-6}{3(24+6)}=0.2,\qquad
E_*=\frac{2}{1/64+1/16}=25.6\ \mathrm{GPa}.
\end{equation}
With $a=20$ nm,
\begin{align}
|K|&=200\sqrt{\pi(20\times10^{-9})}\sqrt{1+4\varepsilon^2}
=0.0506\ \mathrm{MPa\sqrt m},\\
G&=\frac{0.96(0.05055\times10^6)^2}{25.6\times10^9}
=0.096\ \mathrm{J/m^2}.
\end{align}
The central opening is $4\sigma a/(E_*\cosh\pi\varepsilon)=0.61$ nm. At 1 nm ahead of the tip,
\begin{equation}
\sigma_{yy}+i\sigma_{xy}=200\sqrt{\frac{20}{2}}\,(1+2i\varepsilon)
\left(\frac1{40}\right)^{i\varepsilon}
=(634+70i)\ \mathrm{MPa}.
\end{equation}
The complete finite-crack field gives 656 and 77 MPa. Relative to those values, the tip law is low by about 3\% in tension and 10\% in shear.

In the tip law the traction angle, $\arg(\sigma_{yy}+i\sigma_{xy})$, is $6.3^\circ$ at 1 nm and changes by $|\varepsilon|\ln10$, or $8.5^\circ$, per decade of $r$, increasing towards the tip. That rate holds only for $r\ll a$: the complete field gives $6.7^\circ$ at 1 nm and $1.0^\circ$ at 10 nm. Pure remote tension therefore produces local shear. The predicted overlap starts at $r_c=1.1\times10^{-9}$ nm, far below atomic size. For this loading, continuum elasticity fails long before contact matters.

\subsection*{Comparison with a real stack}

The moduli roughly represent a SiCN-like cap on dense organosilicate glass. More porous low-k films are softer, and the 100 nm cap assumed here is thicker than the few tens of nanometres used in dense wiring. Finite layers break the half-plane assumption. In the model, the crack's normal-stress disturbance at the height of the cap's outer surface, directly above the crack centre, is 6\% of the remote tension; this is only a rough indication of the neglect, not a correction to $K$, and the neglect grows as the cap is made thinner. Finite strength is a further limitation. For the 100 nm cap it is likely the larger one near crack growth; for a cap as thin as the flaw is long, the layer effect is not small either. For an assumed local strength of 1000 MPa, the tip law reaches that strength at 0.4 nm under the present load. At an assumed dry toughness of 3 J/m$^2$ the tip law gives 13 nm, comparable with $a$, so it no longer describes the stress at that distance. The formal growth stress, $200\sqrt{3/0.0958}=1120$ MPa, even exceeds the assumed strength: the bond would fail before this load is reached. Halving the toughness to represent moisture lowers the formal value to 790 MPa. This is below the assumed strength, but the tip-law distance is still about 6 nm, and the complete field stays above the strength out to about 13 nm, so the value is only indicative.

Film stress is also omitted. A uniform in-plane film stress does not load a flat interior crack. In a long delamination that starts at a free edge, however, a cap stress of 200 MPa could release $\sigma_f^2(1-\nu^2)h/(2E)=0.031$ J/m$^2$, about one third of the present $G$. A 100 K rise with an assumed expansion mismatch of 9 ppm/K between the low-k film and its substrate gives a stress of magnitude 18 MPa in that film. For a 200 nm film the same formula gives 0.002 J/m$^2$. This scale applies to a crack beneath the film; a crack between cap and film leaves the film held by its substrate, so its stress is not released. These energies are scales for long delaminations, not additions to the $G$ of this small flaw. If heating softens the low-k film by an assumed 5\%, with the other elastic constants fixed, $\varepsilon$ becomes $-0.066$.

\section*{Variation 1: a different Poisson ratio}

Change the low-k Poisson ratio to 0.30, holding both Young moduli and the cap's Poisson ratio fixed. Then $\kappa_2=1.8$ and $\mu_2=15/2.6$ GPa, so
\begin{equation}
\beta=\frac{24(0.8)-15/2.6}{24(2.8)+3(15/2.6)},\qquad
\varepsilon=-0.051 .
\end{equation}
The magnitude falls by about one fifth. In this example, that uncertainty in Poisson's ratio matters more than the assumed 5\% softening.

\section*{Variation 2: a rigid cap}

Let $\mu_1\to\infty$ with the low-k properties fixed. The terms containing $\mu_1$ dominate (\ref{beta}):
\begin{equation}
\beta\to\frac{\kappa_2-1}{\kappa_2+1}=\frac{1-2\nu_2}{2(1-\nu_2)} .
\end{equation}
For $\nu_2=0.25$ this is $1/3$, and $|\varepsilon|=\ln2/(2\pi)$. As $\nu_2\to1/2$, $\beta\to0$ and the ordinary square-root singularity returns, despite the unlimited modulus contrast. Stiffness mismatch alone therefore does not determine the oscillation; the film's resistance to volume change enters as well.

The numerical output below lists the computed values.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Cap, low-k Young moduli: 60, 15 GPa
Cap, low-k Poisson ratios: 0.25, 0.25
Cap, low-k shear moduli: 24.0, 6.0 GPa
Second Dundurs parameter: 0.200
(1-beta)/(1+beta): 0.666667
Natural log of that ratio: -0.405465
Oscillation index: -0.064532
Determinant root: 0.500000 + 0.064532 i
Roots counted in tested rectangle: 2
Effective modulus E*: 25.60 GPa
Flaw length: 40 nm
Remote tension: 200 MPa
Magnitude of K: 0.05055 MPa sqrt(m)
Energy release rate: 0.0958 J/m2
Central opening: 0.612 nm
Probe distance ahead of tip: 1.0 nm
Tip-law normal stress: 633.9 MPa
Tip-law shear stress: 69.8 MPa
Full-field normal stress: 656.3 MPa
Full-field shear stress: 77.4 MPa
Tip-law traction angle: 6.29 deg
Traction rotation per decade of r: 8.51 deg
Outermost overlap distance: 1.073e-09 nm
Overlap distance from formula: 1.073e-09 nm
Cap thickness: 100 nm
Stress disturbance at cap edge: 6.45 %
Rough local strength: 1000 MPa
Strength-limited zone at load: 0.407 nm
Strength-limited zone at growth: 12.7 nm
Rough dry, wet toughness: 3.0, 1.5 J/m2
Indicative dry growth stress: 1119 MPa
Indicative wet growth stress: 791 MPa
Rough residual cap stress: 200 MPa
Cap delamination energy scale: 0.0312 J/m2
Low-k thickness: 200 nm
Rough expansion mismatch: 9 ppm/K
Temperature rise in use: 100 K
Thermal film stress: 18.0 MPa
Thermal delamination energy scale: 0.00203 J/m2
Assumed low-k softening in use: 5 %
Oscillation index after softening: -0.06632
Alternative low-k Poisson ratio: 0.30
Oscillation index with that ratio: -0.05102
\end{verbatim}
